**Electron saturation beneath a hole gas in GaN/AlGaN/GaN**

Once a hole gas forms at the upper barrier interface, the leading-order electron density is n_sat = σ/e − ε_b E_g/(e²d). Here σ is the polarization charge per area, ε_b the barrier permittivity, E_g the GaN gap in joules, d the barrier thickness and e the elementary charge. The program solves a one-band Schrödinger–Poisson model of the whole stack and compares it with the derived laws. It asserts the electrostatic density balance, the laws before and after hole formation, the weak dependence on a thick cap, and the responses to the GaN gap, barrier thickness and Fermi-level splitting. It also asserts that removing the holes lowers the electron density under the 80 nm cap by more than 40%, that the holes screen the surface, and that halving the grid step changes the density by less than 1%. For the 25 nm barrier, the leading law gives 6.59 × 10¹² cm⁻², while the full calculation with an 80 nm cap gives 5.95 × 10¹² cm⁻². Confinement and Fermi energies account for nearly all of this difference, which shrinks when the carrier masses are increased. The remaining output sizes effects outside the leading law, including exchange, buffer charge, hot operation and interband tunnelling.

## Check in Python

```python
"""
Result under test: in GaN cap / AlGaN barrier / GaN buffer, once a hole gas
exists at the upper interface, the electron sheet density is to leading order
    n_sat = sigma/e - eps_b*E_gap/(e^2*d)
sigma: bound polarization charge per area, eps_b: barrier permittivity,
E_gap: GaN gap, d: barrier thickness, t: cap thickness.
Reference: self-consistent one-band Schroedinger-Poisson (Hartree) solution.
The formula is in SI throughout; the code takes energies in eV and other
quantities in SI. The electron Fermi level is zero.
U is the GaN conduction edge, continued through the barrier without offsets.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import expit

e, hbar, m0 = const.e, const.hbar, const.m_e
nm = 1e-9
SHEET = 1e16          # 1e12 cm^-2 expressed in m^-2

# Rough typical AlGaN/GaN values, rounded
BASE = dict(sigma=0.022, d=25*nm, t=80*nm, gap=3.4, surface=0.9,
            eps_b=9.5*const.epsilon_0, eps_c=10.0*const.epsilon_0,
            offset_c=0.35, offset_v=0.20, mass_e=0.2, mass_h=1.5,
            hole_plane_mass=1.5, hole_bands=1, T=300.0, h=0.25*nm,
            holes=True, hole_level=0.0, buffer_sheet=0.0)
BUFFER = 50*nm
STATES = 32


def newton(U, density, eps_mid, sheet, h):
    """Solve the nonlinear Poisson equation with a line search."""
    def residual(trial, dens):
        flux = eps_mid*np.diff(trial)/h
        r = np.zeros_like(trial)
        r[1:-1] = flux[1:] - flux[:-1]
        r[-1] = -flux[-1]
        r -= e*h*(dens[2] - dens[0]) + sheet
        r[0] = 0.0
        return r

    dens = density(U)
    r = residual(U, dens)
    for _ in range(400):
        band = np.zeros((3, len(U) - 1))
        band[0, 1:] = eps_mid[1:]/h
        band[2, :-1] = eps_mid[1:]/h
        band[1] = -(eps_mid + np.append(eps_mid[1:], 0.0))/h
        band[1] -= e*h*(dens[3] - dens[1])[1:]
        step = np.zeros_like(U)
        step[1:] = solve_banded((1, 1), band, -r[1:])
        if np.max(np.abs(step)) < 1e-8:
            U = U + step
            return U, density(U)
        scale, size = 1.0, np.linalg.norm(r)
        while True:
            trial = U + scale*step
            trial_dens = density(trial)
            trial_r = residual(trial, trial_dens)
            if np.linalg.norm(trial_r) < size*(1 - 1e-4*scale) or scale < 1e-3:
                break
            scale *= 0.5
        U, dens, r = trial, trial_dens, trial_r
    raise RuntimeError("Poisson iteration did not converge")


def bound_states(potential, mass, h):
    """Lowest levels (eV) and normalized probability densities (1/m)."""
    kinetic = hbar**2/(2*mass*m0*h**2*e)
    inner = potential[1:-1]
    levels, waves = eigh_tridiagonal(
        inner + 2*kinetic, -kinetic*np.ones(len(inner) - 1),
        select='i', select_range=(0, STATES - 1))
    prob = np.zeros((len(potential), STATES))
    prob[1:-1] = waves**2/h
    return levels, prob


def solve(**changes):
    q = SimpleNamespace(**{**BASE, **changes})
    h, kT = q.h, const.k*q.T/e
    up, low = round(q.t/h), round((q.t + q.d)/h)
    last = low + round(BUFFER/h)
    z = np.arange(last + 1)*h
    share = np.zeros(last + 1)
    share[up:low + 1] = 1.0
    share[[up, low]] = 0.5
    eps_mid = np.full(last, q.eps_c)
    eps_mid[up:low] = q.eps_b
    sheet = np.zeros(last + 1)
    sheet[up], sheet[low] = -q.sigma, q.sigma
    sheet[-1] = -e*q.buffer_sheet
    hole_on = 1.0 if q.holes else 0.0

    def volume_density(eta, mass):
        prefactor = 2*(mass*m0*const.k*q.T/(2*np.pi*hbar**2))**1.5
        soft = np.logaddexp(0, 2*eta/3)
        return prefactor*soft**1.5, prefactor*np.sqrt(soft)*expit(2*eta/3)/kT

    def local_density(U):
        # Smooth local density used only to start the quantum calculation
        n, dn = volume_density(-(U + q.offset_c*share)/kT, q.mass_e)
        edge = U - q.gap - q.offset_v*share
        p, dp = volume_density((edge - q.hole_level)/kT, q.mass_h)
        return n, -dn, hole_on*p, hole_on*dp

    U = np.interp(z, [0, q.t, q.t + q.d, z[-1]], [q.surface, q.gap, 0.1, 0.1])
    U, _ = newton(U, local_density, eps_mid, sheet, h)
    dos_e = q.mass_e*m0*const.k*q.T/(np.pi*hbar**2)
    dos_h = q.hole_bands*q.hole_plane_mass*m0*const.k*q.T/(np.pi*hbar**2)
    for cycle in range(80):
        old = U
        lev_e, prob_e = bound_states(old + q.offset_c*share, q.mass_e, h)
        lev_h, prob_h = bound_states(q.gap + q.offset_v*share - old, q.mass_h, h)

        def quantum_density(trial):
            shift = (trial - old)[:, None]
            x = (-lev_e - shift)/kT
            y = (-q.hole_level - lev_h + shift)/kT
            n = dos_e*np.sum(prob_e*np.logaddexp(0, x), axis=1)
            dn = -dos_e*np.sum(prob_e*expit(x), axis=1)/kT
            p = dos_h*np.sum(prob_h*np.logaddexp(0, y), axis=1)
            dp = dos_h*np.sum(prob_h*expit(y), axis=1)/kT
            return n, dn, hole_on*p, hole_on*dp

        new, dens = newton(old, quantum_density, eps_mid, sheet, h)
        if np.max(np.abs(new - old)) < 1e-5:
            break
        U = new if cycle < 12 else 0.5*(new + old)
    else:
        raise RuntimeError("Schroedinger-Poisson cycle did not converge")
    n_z, p_z = dens[0], dens[2]
    q.U, q.up, q.low = new, up, low
    q.n, q.p = h*n_z.sum(), h*p_z.sum()
    q.delta_e = -new[low]
    q.delta_h = new[up] - q.gap - q.hole_level
    q.moment_e = h*np.sum(n_z*np.clip(z[low] - z, 0, q.d))
    q.moment_h = h*np.sum(p_z*np.clip(z - z[up], 0, q.d))
    q.hole_moment_cap = h*np.sum(p_z*np.clip(z[up] - z, 0, None))
    return q


def leading(gap=BASE['gap'], d=BASE['d']):
    return BASE['sigma']/e - BASE['eps_b']*gap/(e*d)


b = SimpleNamespace(**BASE)
n_sat = leading()
onset = b.eps_c*(b.gap - b.surface)/(e*n_sat)
critical_d = b.eps_b*b.gap/b.sigma
per_volt = b.eps_b/(e*b.d)

# Cap series, before and after the hole gas appears
caps = [5, 10, 20, 30, 40, 60, 80]
series = {t: solve(t=t*nm) for t in caps}
ref = series[80]
for t in (5, 10, 20):
    s = series[t]
    no_hole = (b.sigma*b.d/b.eps_b - b.surface - s.delta_e) / (
        e*(b.d/b.eps_b + s.t/b.eps_c))
    assert s.p < 1e-3*s.n
    # Charge leaking into the barrier is absent from this short formula
    assert abs(no_hole/s.n - 1) < 0.02
for t in (30, 40, 60, 80):
    s = series[t]
    assert s.p > 0.01*s.n
    z_h = s.hole_moment_cap/s.p
    p_law = (s.n*s.t - b.eps_c*(b.gap + s.delta_h - b.surface)/e)/(s.t - z_h)
    assert abs(p_law/s.p - 1) < 1e-4
assert series[5].n > series[10].n > series[20].n > ref.n
assert abs(ref.n/series[40].n - 1) < 0.03
assert 0 < n_sat - ref.n < 0.25*ref.n
p_leading = n_sat*(1 - onset/ref.t)
assert abs(p_leading/ref.p - 1) < 0.25
s30 = series[30]
onset_corrected = b.eps_c*(b.gap + s30.delta_h - b.surface)/(e*s30.n)
assert 20*nm < onset_corrected < 30*nm

# Holes are the cause of saturation and screen the surface
without_holes = solve(holes=False)
assert without_holes.n < 0.6*ref.n
thick_shift = solve(surface=1.4).n - ref.n
thin_shift = solve(surface=1.4, t=10*nm).n - series[10].n
assert thin_shift < 0 and abs(thick_shift) < 0.1*abs(thin_shift)

# Which gap enters, and how thickness and split Fermi levels enter
gap_shift = solve(gap=b.gap + 0.2).n - ref.n
gap_law = leading(gap=b.gap + 0.2) - n_sat
assert abs(gap_shift/gap_law - 1) < 0.2
offset_shift = solve(offset_c=0.55, offset_v=0.40).n - ref.n
assert abs(offset_shift) < 0.35*per_volt*0.4
split = solve(hole_level=-0.5)
split_shift = split.n - ref.n
assert abs(split_shift/(0.5*per_volt) - 1) < 0.2
wide = solve(d=40*nm)
wide_law = leading(d=40*nm) - n_sat
assert abs((wide.n - ref.n)/wide_law - 1) < 0.15
narrow = solve(d=10*nm)
assert narrow.d < critical_d and narrow.p < 1e-3*narrow.n
for s in (ref, split, wide):
    drop = s.gap + s.delta_e + s.delta_h + s.hole_level
    full = s.sigma/e - s.eps_b*drop/(e*s.d) + (s.moment_e + s.moment_h)/s.d
    assert abs(full/s.n - 1) < 1e-5

# Approach to the leading law, and grid accuracy
heavy = solve(mass_e=0.8, mass_h=6.0, hole_plane_mass=6.0)
assert abs(n_sat - heavy.n) < 0.8*abs(n_sat - ref.n)
fine = solve(h=0.125*nm)
assert abs(fine.n/ref.n - 1) < 0.01

# Sizes of neglected effects
mass_shift = solve(mass_h=1.0).n - ref.n
band_shift = solve(hole_bands=2).n - ref.n
hot_shift = solve(T=450.0, gap=3.33).n - ref.n
buffer_sheet = b.eps_c*(b.gap/2)/(e*1e-6)
buffer_shift = solve(buffer_sheet=buffer_sheet).n - ref.n
assert abs(-buffer_shift/buffer_sheet - 1) < 0.3
k_fermi = np.sqrt(2*np.pi*ref.n)
exchange = e*2*k_fermi/(np.pi*4*np.pi*b.eps_c)
barrier_field = (b.sigma - e*ref.n)/b.eps_b
cap_field = e*ref.n/b.eps_c
breakdown = 3e8       # rough GaN breakdown field, V/m
U_bar = ref.U[ref.up:ref.low + 1]
above = np.clip(U_bar + b.offset_c, 0, None)
below = np.clip(b.gap + b.offset_v - U_bar, 0, None)
barrier_gap = b.gap + b.offset_c + b.offset_v
kappa = np.sqrt(2*b.mass_e*m0*e*above*below/barrier_gap)/hbar
log_tunnel = -2*np.trapezoid(kappa, dx=b.h)/np.log(10) if hasattr(
    np, 'trapezoid') else -2*np.trapz(kappa, dx=b.h)/np.log(10)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Sheet densities are in 1e12 cm^-2")
show("Polarization charge", b.sigma*100, "uC/cm2", 2)
show("Barrier thickness", b.d/nm, "nm", 1)
show("GaN gap", b.gap, "eV", 2)
show("Surface barrier", b.surface, "eV", 2)
print(f"Relative permittivity barrier, GaN: {b.eps_b/const.epsilon_0:.1f},"
      f" {b.eps_c/const.epsilon_0:.1f}")
print(f"AlGaN offsets Ec, Ev: {b.offset_c:.2f}, {b.offset_v:.2f} eV")
print(f"Masses electron, hole: {b.mass_e:.1f}, {b.mass_h:.1f} m0")
show("Temperature", b.T, "K", 0)
show("Polarization density", b.sigma/e/SHEET, "1e12 cm^-2")
show("Gap term", per_volt*b.gap/SHEET, "1e12 cm^-2")
show("Leading saturated n", n_sat/SHEET, "1e12 cm^-2")
print(f"Leading saturated n in SI: {n_sat:.3e} m^-2")
show("Critical barrier thickness", critical_d/nm, "nm", 2)
show("Leading cap onset", onset/nm, "nm", 2)
show("Corrected cap onset, from 30 nm run", onset_corrected/nm, "nm", 2)
for t in caps:
    s = series[t]
    print(f"Cap {t} nm: n = {s.n/SHEET:.3f}, p = {s.p/SHEET:.3f}")
show("Leading p at 80 nm", p_leading/SHEET, "1e12 cm^-2")
show("Delta_e at 80 nm", ref.delta_e, "eV")
show("Delta_h at 80 nm", ref.delta_h, "eV")
show("Barrier leakage term", (ref.moment_e + ref.moment_h)/b.d/SHEET,
     "1e12 cm^-2")
show("Leading law excess over full n", 100*(n_sat/ref.n - 1), "%", 1)
show("n at 80 nm with holes removed", without_holes.n/SHEET, "1e12 cm^-2")
show("n shift, surface +0.5 eV, cap 80 nm", thick_shift/SHEET, "1e12 cm^-2", 4)
show("n shift, surface +0.5 eV, cap 10 nm", thin_shift/SHEET, "1e12 cm^-2")
show("n shift, GaN gap +0.2 eV", gap_shift/SHEET, "1e12 cm^-2")
show("Same shift, leading law", gap_law/SHEET, "1e12 cm^-2")
show("n shift, AlGaN gap +0.4 eV", offset_shift/SHEET, "1e12 cm^-2")
show("n shift, Fermi split 0.5 eV", split_shift/SHEET, "1e12 cm^-2")
show("Same shift, leading law", 0.5*per_volt/SHEET, "1e12 cm^-2")
show("n for 40 nm barrier", wide.n/SHEET, "1e12 cm^-2")
show("Same density, leading law", leading(d=40*nm)/SHEET, "1e12 cm^-2")
print(f"10 nm barrier: n = {narrow.n/SHEET:.3f}, p = {narrow.p/SHEET:.1e}")
show("n with fourfold masses", heavy.n/SHEET, "1e12 cm^-2")
show("n change on halved grid step", 100*(fine.n/ref.n - 1), "%", 3)
show("n shift, hole confinement mass 1.0", mass_shift/SHEET, "1e12 cm^-2", 4)
show("n shift, second hole band", band_shift/SHEET, "1e12 cm^-2", 4)
show("n shift, 450 K and gap 3.33 eV", hot_shift/SHEET, "1e12 cm^-2")
show("Buffer charge, half-gap rise in 1 um", buffer_sheet/SHEET, "1e12 cm^-2")
show("n shift from buffer charge", buffer_shift/SHEET, "1e12 cm^-2")
show("Ideal 2D exchange energy size", exchange, "eV")
show("n shift size from exchange, zero-width electron gas", exchange*per_volt/SHEET, "1e12 cm^-2")
show("Barrier field", barrier_field/1e8, "MV/cm", 2)
show("Peak cap field, ignoring hole leakage into barrier", cap_field/1e8, "MV/cm", 2)
show("Rough GaN breakdown field", breakdown/1e8, "MV/cm", 0)
show("log10 interband tunnelling factor", log_tunnel, "(no unit)", 1)
print("checks complete")
```

Running it gives:

```
Sheet densities are in 1e12 cm^-2
Polarization charge: 2.20 uC/cm2
Barrier thickness: 25.0 nm
GaN gap: 3.40 eV
Surface barrier: 0.90 eV
Relative permittivity barrier, GaN: 9.5, 10.0
AlGaN offsets Ec, Ev: 0.35, 0.20 eV
Masses electron, hole: 0.2, 1.5 m0
Temperature: 300 K
Polarization density: 13.731 1e12 cm^-2
Gap term: 7.140 1e12 cm^-2
Leading saturated n: 6.591 1e12 cm^-2
Leading saturated n in SI: 6.591e+16 m^-2
Critical barrier thickness: 13.00 nm
Leading cap onset: 20.96 nm
Corrected cap onset, from 30 nm run: 23.50 nm
Cap 5 nm: n = 9.399, p = 0.000
Cap 10 nm: n = 8.141, p = 0.000
Cap 20 nm: n = 6.429, p = 0.000
Cap 30 nm: n = 5.989, p = 1.325
Cap 40 nm: n = 5.966, p = 2.476
Cap 60 nm: n = 5.956, p = 3.645
Cap 80 nm: n = 5.953, p = 4.229
Leading p at 80 nm: 4.864 1e12 cm^-2
Delta_e at 80 nm: 0.241 eV
Delta_h at 80 nm: 0.066 eV
Barrier leakage term: 0.006 1e12 cm^-2
Leading law excess over full n: 10.7 %
n at 80 nm with holes removed: 2.858 1e12 cm^-2
n shift, surface +0.5 eV, cap 80 nm: -0.0013 1e12 cm^-2
n shift, surface +0.5 eV, cap 10 nm: -0.737 1e12 cm^-2
n shift, GaN gap +0.2 eV: -0.386 1e12 cm^-2
Same shift, leading law: -0.420 1e12 cm^-2
n shift, AlGaN gap +0.4 eV: -0.057 1e12 cm^-2
n shift, Fermi split 0.5 eV: 0.973 1e12 cm^-2
Same shift, leading law: 1.050 1e12 cm^-2
n for 40 nm barrier: 8.746 1e12 cm^-2
Same density, leading law: 9.269 1e12 cm^-2
10 nm barrier: n = 1.021, p = 3.0e-17
n with fourfold masses: 6.332 1e12 cm^-2
n change on halved grid step: 0.018 %
n shift, hole confinement mass 1.0: -0.0227 1e12 cm^-2
n shift, second hole band: 0.0375 1e12 cm^-2
n shift, 450 K and gap 3.33 eV: 0.230 1e12 cm^-2
Buffer charge, half-gap rise in 1 um: 0.094 1e12 cm^-2
n shift from buffer charge: -0.094 1e12 cm^-2
Ideal 2D exchange energy size: 0.056 eV
n shift size from exchange, zero-width electron gas: 0.118 1e12 cm^-2
Barrier field: 1.48 MV/cm
Peak cap field, ignoring hole leakage into barrier: 1.08 MV/cm
Rough GaN breakdown field: 3 MV/cm
log10 interband tunnelling factor: -40.6 (no unit)
checks complete
```
